# Stress and the quadratic flexural dispersion of an atomic sheet: test program

```python
"""Flexural waves of a flat atomic sheet with short-range, rotation-invariant energy.

Result under test:  rho*omega^2 = sigma_ab q_a q_b + O(q^4),  and at zero stress
rho*omega^2 = kappa*q^4 + O(q^6), so omega is quadratic in q.
rho: mass per area; sigma: in-plane stress (tension positive); kappa: bending rigidity.
Model: honeycomb sheet, first- and second-neighbour springs, and a three-neighbour
term (G/2)|sum of the three bond vectors|^2. Internal units: eV and angstrom.
Force constants come from numerical derivatives of the energy, stress from strained
cells, and kappa independently from the energy of the rolled sheet.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, root

K1, L1 = 20.0, 1.33      # first-neighbour spring and its natural length
K2, L2 = 6.0, 2.55       # second-neighbour spring and its natural length
G = 1.5                  # three-neighbour stiffness
KZ = 1.0                 # height-difference spring of the control model
MASS = 12 * sc.atomic_mass
FULL = (1.0, 1.0, 1.0, 0.0)       # weights of the energy terms
CONTROL = (1.0, 1.0, 1.0, KZ)     # adds the term that breaks rotational invariance

R3 = np.sqrt(3.0)
UNIT_CELL = np.array([[1.5, 1.5], [-R3 / 2, R3 / 2]])   # columns, bond length 1
BASIS = np.array([1.0, 0.0])
NEAREST = {0: [(0, 0), (-1, 0), (0, -1)], 1: [(0, 0), (1, 0), (0, 1)]}
SECOND = [(1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1)]
I2 = np.eye(2)
NO_SHIFT = np.zeros(2)


def cluster(s, F, w):
    """Positions of a site of sublattice s and its neighbours; F deforms, w shifts B."""
    sites = [(s, 0, 0)] + [(1 - s, *c) for c in NEAREST[s]] + [(s, *c) for c in SECOND]
    lab = np.array(sites)
    flat = lab[:, 1:] @ UNIT_CELL.T + lab[:, :1] * BASIS
    xy = flat @ F.T + lab[:, :1] * w
    return np.column_stack([xy, np.zeros(len(lab))]), lab[:, 0]


def site_energy(p, on=FULL):
    d = p[1:] - p[0]
    r = np.sqrt((d * d).sum(axis=1))
    e = on[0] * 0.25 * K1 * ((r[:3] - L1) ** 2).sum()
    e = e + on[1] * 0.25 * K2 * ((r[3:] - L2) ** 2).sum()
    e = e + on[2] * 0.5 * G * (d[:3].sum(axis=0) ** 2).sum()
    return e + on[3] * 0.25 * (d[:3, 2] ** 2).sum()


def cell_energy(F, w, on=FULL):
    return sum(site_energy(cluster(s, F, w)[0], on) for s in (0, 1))


def cell_area(F):
    return abs(np.linalg.det(F @ UNIT_CELL))


def stress(F, w, on=FULL):
    """Derivative of the cell energy with strain, per area (complex step)."""
    out = np.zeros((2, 2))
    for a in range(2):
        for b in range(2):
            M = I2.astype(complex)
            M[a, b] += 1e-30j
            out[a, b] = cell_energy(M @ F, M @ w, on).imag / 1e-30
    return out / cell_area(F)


def shift_gradient(F, w):
    out = np.zeros(2)
    for a in range(2):
        v = np.array(w, dtype=complex)
        v[a] += 1e-30j
        out[a] = cell_energy(F, v).imag / 1e-30
    return out


def relaxed_shift(F):
    w = root(lambda v: shift_gradient(F, v), np.zeros(2), tol=1e-13).x
    assert np.abs(shift_gradient(F, w)).max() < 1e-9
    return w


def gradient(p, on):
    g = np.empty(p.shape)
    for idx in np.ndindex(*p.shape):
        c = p.astype(complex)
        c[idx] += 1e-30j
        g[idx] = site_energy(c, on).imag / 1e-30
    return g


def hessian(p, on, h=5e-4):
    H = np.empty(p.shape + p.shape)
    for idx in np.ndindex(*p.shape):
        step = np.zeros(p.shape)
        step[idx] = h
        near = gradient(p + step, on) - gradient(p - step, on)
        far = gradient(p + 2 * step, on) - gradient(p - 2 * step, on)
        H[idx] = (8 * near - far) / (12 * h)
    return 0.5 * (H + H.transpose(2, 3, 0, 1))


def make_sheet(F, w, on=FULL):
    sites = []
    for s in (0, 1):
        p, lab = cluster(s, F, w)
        member = np.column_stack([lab == 0, lab == 1]).astype(float)
        sites.append((p[:, :2], member, gradient(p, on), hessian(p, on)))
    return {"area": cell_area(F), "sites": sites}


def modes(sheet, qs, axes):
    """Eigenvalues of the force-constant matrix at wavevectors qs (eV/angstrom^2)."""
    D = 0
    for xy, member, _, H in sheet["sites"]:
        P = np.exp(1j * qs @ xy.T)[:, :, None] * member
        h = H[:, axes][:, :, :, axes]
        D = D + np.einsum("njs,jakb,nkt->nsatb", P.conj(), h, P, optimize=True)
    n = 2 * len(axes)
    return np.linalg.eigvalsh(D.reshape(len(qs), n, n))


def stiffness(sheet, q, angle=0.0):
    """rho*omega^2 of the acoustic flexural mode."""
    qs = np.array([[q * np.cos(angle), q * np.sin(angle)]])
    return 2 * modes(sheet, qs, [2])[0, 0] / sheet["area"]


def limit(f, q):
    """Value of f at q -> 0 when the first correction is of order q^2."""
    return (4 * f(q / 2) - f(q)) / 3


def second_moment(sheet):
    total = sum(xy.T @ H[:, 2, :, 2] @ xy for xy, _, _, H in sheet["sites"])
    return total / sheet["area"]


# Stress-free bond length from the energy alone
a0 = brentq(lambda a: np.trace(stress(a * I2, NO_SHIFT)), 1.3, 1.6, xtol=1e-14)
F0 = a0 * I2
free = make_sheet(F0, NO_SHIFT)
area = free["area"]
assert np.abs(stress(F0, NO_SHIFT)).max() < 1e-10

# Stability of the flat sheet over the zone, all six branches
recip = 2 * np.pi * np.linalg.inv(F0 @ UNIT_CELL).T
grid = np.array([recip @ (np.array([i, j]) / 12)
                 for i in range(12) for j in range(12) if i or j])
assert modes(free, grid, [0, 1, 2]).min() > 0

# Tilt identity, tested where atoms carry net forces and the sheet is stressed
strain = np.array([[0.010, 0.002], [0.002, 0.0]])
F_s = (I2 + strain) @ F0
assert np.abs(shift_gradient(F_s, NO_SHIFT)).max() > 1e-2
unrelaxed = make_sheet(F_s, NO_SHIFT)
tilt_error = max(np.abs(H[:, 2, :, 2] @ xy - g[:, :2]).max()
                 for xy, _, g, H in unrelaxed["sites"])
assert tilt_error < 1e-8

# With stress and internal relaxation, the q^2 coefficient is the stress
w_s = relaxed_shift(F_s)
strained = make_sheet(F_s, w_s)
sig_s = stress(F_s, w_s)
assert np.allclose(second_moment(strained), sig_s, atol=1e-7)
worst = 0.0
for angle in (0.0, 0.6, np.pi / 2, 2.3):
    n = np.array([np.cos(angle), np.sin(angle)])
    coefficient = limit(lambda q: stiffness(strained, q, angle) / q**2, 0.04)
    worst = max(worst, abs(coefficient / (n @ sig_s @ n) - 1))
assert worst < 1e-4

# Without stress the q^2 parts of the separate energy terms cancel
part_nn = second_moment(make_sheet(F0, NO_SHIFT, (1, 0, 0, 0)))[0, 0]
part_2nd = second_moment(make_sheet(F0, NO_SHIFT, (0, 1, 0, 0)))[0, 0]
part_three = second_moment(make_sheet(F0, NO_SHIFT, (0, 0, 1, 0)))[0, 0]
q2_total = limit(lambda q: stiffness(free, q) / q**2, 0.02)
assert part_nn > 0.1 and part_2nd < -0.1
assert abs(part_nn + part_2nd + part_three) < 1e-8 and abs(q2_total) < 1e-6

# Bending rigidity: dispersion, fourth moment, and rolled sheet
kappa = limit(lambda q: stiffness(free, q) / q**4, 0.06)
fourth = sum((H[:, 2, :, 2] * (xy[:, 0][None, :] - xy[:, 0][:, None]) ** 4).sum()
             for xy, _, _, H in free["sites"]) / (24 * area)


def rolled_rigidity(R, angle):
    n = np.array([np.cos(angle), np.sin(angle)])
    m = np.array([-n[1], n[0]])
    energy = 0.0
    for s in (0, 1):
        xy = cluster(s, F0, NO_SHIFT)[0][:, :2]
        arc, along = xy @ n, xy @ m
        p = np.column_stack([R * np.sin(arc / R), along, R * (1 - np.cos(arc / R))])
        energy += site_energy(p)
    return 2 * R**2 * (energy - cell_energy(F0, NO_SHIFT)) / area


kappa_roll = [rolled_rigidity(200.0, t) for t in (0.0, 0.35)]
assert kappa > 0 and abs(fourth / kappa - 1) < 1e-3
assert all(abs(k / kappa - 1) < 1e-3 for k in kappa_roll)

# Control: same geometry and zero stress, but rotational invariance is broken
c, s = np.cos(0.3), np.sin(0.3)
turn = np.array([[c, 0, -s], [0, 1, 0], [s, 0, c]])
p0 = cluster(0, F0, NO_SHIFT)[0]
assert abs(site_energy(p0 @ turn.T) - site_energy(p0)) < 1e-12
assert abs(site_energy(p0 @ turn.T, CONTROL) - site_energy(p0, CONTROL)) > 1e-3
control = make_sheet(F0, NO_SHIFT, CONTROL)
assert np.abs(stress(F0, NO_SHIFT, CONTROL)).max() < 1e-10
q2_control = limit(lambda q: stiffness(control, q) / q**2, 0.02)
assert abs(q2_control / (KZ / R3) - 1) < 1e-4


def exponent(sheet):
    return 0.5 * np.log2(stiffness(sheet, 0.04) / stiffness(sheet, 0.02))


exp_free, exp_control = exponent(free), exponent(control)
assert abs(exp_free - 2) < 2e-3 and abs(exp_control - 1) < 5e-3

# Engineering units
to_Nm = sc.e / 1e-20
rho = 2 * MASS / (area * 1e-20)
alpha = np.sqrt(kappa * sc.e / rho)          # omega = alpha q^2, m^2/s


def omega(sheet, q_nm):
    """Angular frequency in rad/s for q in 1/nm."""
    return np.sqrt(stiffness(sheet, q_nm / 10) * sc.e / 1e-40 / rho)


v_num = (omega(free, 1.001) - omega(free, 0.999)) / 0.002e9
assert abs(v_num / (2 * alpha * 1e9) - 1) < 0.01


# Heat capacity of the flexural branch from the lattice dispersion
def heat_lattice(T):
    q_max = np.sqrt(40 * sc.k * T / (sc.hbar * alpha)) * 1e-10
    x, wt = np.polynomial.legendre.leggauss(200)
    q, wt = 0.5 * q_max * (x + 1), 0.5 * q_max * wt
    mean = 0.0
    for t in np.deg2rad(np.arange(5, 60, 10)):
        lam = modes(free, np.outer(q, [np.cos(t), np.sin(t)]), [2])[:, 0]
        om = np.sqrt(np.maximum(lam, 1e-14) * to_Nm / MASS)
        y = sc.hbar * om / (2 * sc.k * T)
        mean = mean + (y / np.sinh(y)) ** 2 / 6
    return sc.k * (wt * q * mean).sum() / (2 * np.pi) * 1e20


def heat_law(T):
    return np.pi * sc.k**2 * T / (12 * sc.hbar * alpha)


dev2 = heat_lattice(2.0) / heat_law(2.0) - 1
dev10 = heat_lattice(10.0) / heat_law(10.0) - 1
assert abs(dev2) < 0.006 and abs(dev10) < 0.03

# Neglected effects: elastic modulus, residual strain, thermal ripples
eps = 1e-5
F_e = (I2 + np.diag([eps, 0.0])) @ F0
s_e = stress(F_e, relaxed_shift(F_e))
C11, C12 = s_e[0, 0] / eps, s_e[1, 1] / eps
young = (C11**2 - C12**2) / C11
residual = 1e-4
F_t = (1 + residual) * F0
tense = make_sheet(F_t, NO_SHIFT)
sig_t = stress(F_t, NO_SHIFT)[0, 0]
q_sig = np.sqrt(sig_t / kappa)
assert abs(stiffness(tense, 0.02) / (sig_t * 0.02**2 + kappa * 0.02**4) - 1) < 2e-3
squeezed = make_sheet((1 - residual) * F0, NO_SHIFT)
assert stiffness(squeezed, 0.5 * q_sig) < 0 < stiffness(squeezed, 2 * q_sig)
variance = quad(lambda k: k / (2 * np.pi) / k**4, 1, np.inf)[0]
assert abs(variance - 1 / (4 * np.pi)) < 1e-8


def q_ripple(T):
    return np.sqrt(sc.k * T / sc.e * young / (4 * np.pi * kappa**2))


print(f"input first-neighbour spring: {K1*100:.0f} eV/nm^2, natural length {L1/10:.3f} nm")
print(f"input second-neighbour spring: {K2*100:.0f} eV/nm^2, natural length {L2/10:.3f} nm")
print(f"input three-neighbour stiffness G: {G*100:.0f} eV/nm^2")
print(f"input atomic mass: {MASS/sc.atomic_mass:.0f} u")
print(f"relaxed bond length: {a0/10:.5f} nm")
print(f"cell area: {area/100:.5f} nm^2")
print(f"mass per area rho: {rho:.4e} kg/m^2")
print(f"first-neighbour bond tension: {K1*(a0-L1)*10:.3f} eV/nm")
print(f"second-neighbour bond tension: {K2*(R3*a0-L2)*10:.3f} eV/nm")
print(f"q^2 coefficient, first neighbours: {part_nn*to_Nm:.4f} N/m")
print(f"q^2 coefficient, second neighbours: {part_2nd*to_Nm:.4f} N/m")
print(f"q^2 coefficient, three-neighbour term: {abs(part_three)*to_Nm:.1e} N/m (magnitude)")
print(f"q^2 coefficient from full dispersion: {abs(q2_total)*to_Nm:.1e} N/m (magnitude)")
print(f"sound speed if only first-neighbour q^2 part is kept: "
      f"{np.sqrt(part_nn*to_Nm/rho)/1000:.3f} km/s")
print(f"kappa from dispersion: {kappa:.5f} eV")
print(f"kappa from fourth moment: {fourth:.5f} eV")
print(f"kappa from rolled sheet, R = 20 nm, two directions: "
      f"{kappa_roll[0]:.5f}, {kappa_roll[1]:.5f} eV")
print(f"sqrt(kappa/rho): {alpha:.4e} m^2/s")
for q_nm in (0.5, 1.0, 2.0, 4.0):
    w_lat, w_law = omega(free, q_nm), alpha * (q_nm * 1e9) ** 2
    print(f"q = {q_nm:.1f} 1/nm: omega lattice {w_lat/1e12:.4f}, "
          f"quadratic law {w_law/1e12:.4f} rad/ps, law error {100*(w_law/w_lat-1):.2f} %")
print(f"group velocity at 1 1/nm: lattice {v_num/1000:.4f}, law {2*alpha*1e6:.4f} km/s")
print(f"exponent of omega(q), q = 0.2 to 0.4 1/nm, invariant sheet: {exp_free:.4f}")
print(f"same exponent, control without rotational invariance: {exp_control:.4f}")
print(f"control height spring: {KZ*100:.0f} eV/nm^2, sound speed "
      f"{np.sqrt(q2_control*to_Nm/rho)/1000:.3f} km/s")
print(f"strained test sheet: strain xx {strain[0,0]:.3f}, xy {strain[0,1]:.3f}, yy 0")
print(f"its stress xx, yy, xy: {sig_s[0,0]*to_Nm:.4f}, {sig_s[1,1]*to_Nm:.4f}, "
      f"{sig_s[0,1]*to_Nm:.4f} N/m")
print(f"largest relative error of q^2 coefficient against stress: {worst:.1e}")
print(f"heat capacity per area at 10 K, law: {heat_law(10.0):.4e} J/(K m^2)")
print(f"heat capacity per area at 10 K, lattice: {heat_lattice(10.0):.4e} J/(K m^2)")
print(f"lattice minus law, relative, 2 K and 10 K: {100*dev2:.3f} %, {100*dev10:.3f} %")
print(f"thermal wavevector at 10 K, hbar*omega = kT: "
      f"{np.sqrt(sc.k*10/(sc.hbar*alpha))/1e9:.3f} 1/nm")
print(f"2D Young modulus Y: {young*to_Nm:.1f} N/m")
print(f"residual strain {100*residual:.2f} %: tension {sig_t*to_Nm:.4f} N/m")
print(f"linear-quadratic crossover for that tension: {q_sig*10:.3f} 1/nm")
print(f"thermal ripple wavevector q_T at 10 K: {q_ripple(10.0)*10:.3f} 1/nm")
print(f"thermal ripple wavevector q_T at 300 K: {q_ripple(300.0)*10:.3f} 1/nm")
print("no test failed")
```

Printed output:

```
input first-neighbour spring: 2000 eV/nm^2, natural length 0.133 nm
input second-neighbour spring: 600 eV/nm^2, natural length 0.255 nm
input three-neighbour stiffness G: 150 eV/nm^2
input atomic mass: 12 u
relaxed bond length: 0.14214 nm
cell area: 0.05249 nm^2
mass per area rho: 7.5919e-07 kg/m^2
first-neighbour bond tension: 18.288 eV/nm
second-neighbour bond tension: -5.279 eV/nm
q^2 coefficient, first neighbours: 11.9014 N/m
q^2 coefficient, second neighbours: -11.9014 N/m
q^2 coefficient, three-neighbour term: 8.1e-15 N/m (magnitude)
q^2 coefficient from full dispersion: 2.4e-07 N/m (magnitude)
sound speed if only first-neighbour q^2 part is kept: 3.959 km/s
kappa from dispersion: 1.49996 eV
kappa from fourth moment: 1.49996 eV
kappa from rolled sheet, R = 20 nm, two directions: 1.49997, 1.49997 eV
sqrt(kappa/rho): 5.6263e-07 m^2/s
q = 0.5 1/nm: omega lattice 0.1406, quadratic law 0.1407 rad/ps, law error 0.03 %
q = 1.0 1/nm: omega lattice 0.5619, quadratic law 0.5626 rad/ps, law error 0.13 %
q = 2.0 1/nm: omega lattice 2.2391, quadratic law 2.2505 rad/ps, law error 0.51 %
q = 4.0 1/nm: omega lattice 8.8185, quadratic law 9.0020 rad/ps, law error 2.08 %
group velocity at 1 1/nm: lattice 1.1224, law 1.1253 km/s
exponent of omega(q), q = 0.2 to 0.4 1/nm, invariant sheet: 1.9998
same exponent, control without rotational invariance: 1.0021
control height spring: 100 eV/nm^2, sound speed 3.491 km/s
strained test sheet: strain xx 0.010, xy 0.002, yy 0
its stress xx, yy, xy: 3.6951, 1.4823, 0.4410 N/m
largest relative error of q^2 coefficient against stress: 2.6e-06
heat capacity per area at 10 K, law: 8.4108e-06 J/(K m^2)
heat capacity per area at 10 K, lattice: 8.5228e-06 J/(K m^2)
lattice minus law, relative, 2 K and 10 K: 0.259 %, 1.332 %
thermal wavevector at 10 K, hbar*omega = kT: 1.525 1/nm
2D Young modulus Y: 306.6 N/m
residual strain 0.01 %: tension 0.0518 N/m
linear-quadratic crossover for that tension: 0.464 1/nm
thermal ripple wavevector q_T at 10 K: 0.242 1/nm
thermal ripple wavevector q_T at 300 K: 1.323 1/nm
no test failed
```
